Floating body of an SOI transistor: logarithmic relaxation and the duty-cycle history effect

1. Result

A floating body is pushed through its capacitors by ΔV, and it then leaks back through its source junction. Let φ = m·v_t, with v_t = k_B·T/q and m the ideality factor of that junction. Three statements are derived below.

Kick: ΔV = Σ C_i ΔV_i / C_B

Relaxation, while the supply of charge can be dropped:
V(t) = −φ ln[ exp(−V_0/φ) + I_0 t/(φ C_B) ]

Base level under fast periodic switching, with a fraction d of the time spent in the kicked state:
V_low = φ ln[ (1 + I_gen/I_0) / (1 − d + d exp(ΔV/φ)) ]

The smallest model that shows the base level and its shift has one charge node and two levels of the applied voltages. It can be solved in closed form for any switching period. The worked case is rare switching, d = 10⁻⁶.

2. Model and conventions

The device is a model n-channel transistor on insulator with a neutral p-type body. V is the body voltage measured from the grounded source. A current is counted positive when it brings positive charge into the body. The premises are:

• All capacitances are constant, and C_B is their sum.
• The source junction removes the current I_0[exp(V/φ) − 1].
• Generation and the reverse-biased drain junction together supply a constant current I_gen, the same in both states.
• The edges of the applied voltages are so short that no charge flows during them.
• The kick is positive, ΔV > 0, and it is taken back in full at the falling edge.

The body charge is Q = Σ C_i (V − V_i), summed over all electrodes including the source. Charge conservation gives

dQ/dt = J − I_0 exp(V/φ), with J = I_gen + I_0.

The constant J contains the "−1" of the diode law. With constant applied voltages the body comes to rest at J = I_0 exp(V/φ), that is at

V_dc = φ ln(1 + I_gen/I_0).

3. The kick

Across a fast edge Q does not change. Setting Σ C_i (ΔV − ΔV_i) = 0 gives ΔV = Σ C_i ΔV_i / C_B. The source has ΔV_i = 0, yet its capacitance counts in C_B.

The assumed capacitances are 0.4 fF to the gate, 0.2 fF to the drain, 0.3 fF to the source and 0.1 fF to the substrate, so C_B = 1.00 fF. The gate rises by 1 V, and the drain rises from 1 V to 1.5 V. The kick is ΔV = 0.500 V.

The temperature is 300 K. The other assumed parameters are m = 1.2, I_0 = 10⁻¹⁸ A and I_gen = 10⁻¹⁵ A. They give

φ = 31.0 mV
V_dc = 214 mV
κ = exp(ΔV/φ) = 9.99 × 10⁶

At rest the body lies below the lower drain voltage, and just after a kick from rest it lies below the upper one. The drain junction is therefore reverse biased in both situations, as the premises require.

4. Relaxation after one kick

Hold the applied voltages in the kicked state and let V_0 be the body voltage just after the edge. While I_0 exp(V/φ) is much larger than J, drop J:

C_B dV/dt = −I_0 exp(V/φ).

Put u = exp(−V/φ). Then du/dt = −(u/φ) dV/dt = I_0/(φ C_B), which is constant. So u grows linearly in time, and V = −φ ln u is the relaxation law of section 1.

The law has an onset time t_0 = φ C_B exp(−V_0/φ)/I_0. For t much longer than t_0 the first term in the bracket drops out. Each tenfold increase of t then lowers V by φ ln 10 = 71.4 mV.

Keeping J costs little. The same substitution gives du/dt = (I_0 − J u)/(φ C_B), which is still linear. With

τ = φ C_B/J and u_∞ = I_0/J

the solution is

exp(−V/φ) = u_∞ + [exp(−V_0/φ) − u_∞] exp(−t/τ).

The two solutions can be compared without approximation. Write s = t/τ and u_0 = exp(−V_0/φ). The logarithmic law has u_log = u_0 + u_∞ s. The full solution has u_full = u_0 e^(−s) + u_∞(1 − e^(−s)). Since e^(−s) ≤ 1 and 1 − e^(−s) ≤ s, u_full ≤ u_log. Since e^s − 1 ≥ s, also e^s·u_full ≥ u_log. Taking logarithms,

0 ≤ V_full − V_log ≤ φ t/τ.

The logarithmic law is therefore good to a small part of φ as long as t is much shorter than τ.

For a kick from rest, V_0 = V_dc + ΔV. Then exp(−V_0/φ) = u_∞/κ, and the onset time is t_0 = τ/κ. Here τ = 31.0 ms and t_0 = 3.10 ns. The two times are ΔV/(φ ln 10) = 7.00 decades apart.

Body voltage after a kick from rest, kicked state held:

time | logarithmic law (mV) | full solution (mV)
1 ns | 705.7 | 705.7
100 ns | 605.6 | 605.6
0.01 ms | 463.7 | 463.7
1 ms | 320.8 | 321.3
100 ms | 178.0 | 215.6

Between the third and fourth rows the time grows by two decades, and the logarithmic law falls by 2φ ln 10 to within one part in a thousand. In the last row t exceeds τ. There the logarithmic law has passed below V_dc, while the full solution stays above it.

5. Periodic switching as a linear filter

Let w(t) be the capacitive push: w = 0 in the base state and w = ΔV in the kicked state. Split the body voltage as V = B + w. Up to a constant, Q = C_B B, so B is continuous across the edges. In the base state B is the body voltage itself. The charge balance reads

C_B dB/dt = J − I_0 exp(B/φ) exp(w/φ).

Define r = exp[(V_dc − B)/φ]. Then B = V_dc − φ ln r, and I_0 exp(B/φ) = J/r. Inserting this in dr/dt = −(r/φ) dB/dt gives

τ dr/dt = g(t) − r, with g = exp(w/φ).

This is the equation of a first-order low-pass filter. Its input g is 1 in the base state and κ in the kicked state. The exponential junction turns the voltage kick into a large input pulse, and the body responds to the filtered pulse train.

6. Closed solution of the two-level cycle

Let one period T_p consist of a base phase (1 − d)T_p followed by a kicked phase d·T_p, and put θ = T_p/τ. Call r_b the value at the start of the base phase and r_e the value at its end. The filter equation gives

base phase: r_e = 1 + (r_b − 1) exp[−(1 − d)θ]
kicked phase: r_b = κ + (r_e − κ) exp(−dθ)

Eliminating r_e gives

r_b = 1 + (κ − 1)δ, with δ = [1 − exp(−dθ)]/[1 − exp(−θ)].

The body voltage at the start of the base phase is V_dc − φ ln r_b, and at its end it is V_dc − φ ln r_e.

For θ → 0 the factor δ tends to d. Both r_b and r_e then tend to 1 − d + dκ, and the body voltage in the base phase becomes

V_low = V_dc − φ ln(1 − d + dκ),

which is the base level of section 1. For θ → ∞ at fixed d the factor δ tends to 1 and r_b to κ. The kicked phase is then long enough for the body to come to rest in it, and the falling edge takes the body down to V_dc − ΔV.

7. Numbers for rare switching

Take a period T_p = 1 ms. With d = 10⁻⁶ the kicked phase lasts 1.00 ns. The product dκ is 9.99, and the fast-switching formula gives

V_low = 140 mV.

This lies S = φ ln(1 − d + dκ) = 74.4 mV below V_dc. S is the history effect in the body voltage: a first kick from rest takes the body to V_dc + ΔV, while a kick in the settled pattern takes it to V_low + ΔV, which is lower by S.

The charge balance shows why so short a pulse matters. In the fast limit the average of I_0 exp(V/φ) must equal J. The kicked phase carries the share dκ/(1 − d + dκ) = 90.9 % of that average. The pulse is rare, but the junction current in it is κ times larger than in the base phase.

The size of the kick decides whether a given d counts. The shift equals φ ln 2 when d(κ − 1) = 1, that is at ΔV = φ ln(1 + 1/d) = 429 mV. Two bounds describe the two sides:

• From ln(1 + x) ≤ x, S ≤ φ d(κ − 1). Well below the crossover the shift is a small part of φ.
• From 1 − d + dκ > dκ, S > ΔV − φ ln(1/d). Well above the crossover the base level gives way by nearly the whole extra kick.

The second bound also limits the body voltage in the kicked state:

V_low + ΔV < V_dc + φ ln(1/d).

For the present d the ceiling is 642.9 mV, whatever the kick. The table varies ΔV with all other parameters kept, in the fast limit.

ΔV (V) | d(κ − 1) | S (mV) | V_low + ΔV (mV)
0.3 | 0.0158 | 0.488 | 513.8
0.4 | 0.398 | 10.4 | 603.9
0.5 | 9.99 | 74.4 | 640.0
0.6 | 251 | 172 | 642.8

8. How the pattern settles

Start from rest, r = 1, at the beginning of a base phase. One full cycle multiplies the distance r − r_b by exp(−θ). After n periods

r_n = r_b − (r_b − 1) exp(−nθ).

In the variable r the settling time is τ, whatever the values of d and ΔV. The voltage moves differently because it is a logarithm of r. Half of the final shift at the start of the base phase is reached when r_n = √r_b, which gives

n T_p = τ ln(1 + 1/√r_b).

With the numbers above this is 8.12 ms, a shorter time than τ.

The first pulse alone lowers the base level by 8.67 mV. This equals the fall of the full solution from V_dc + ΔV to the first row of the relaxation table, because that row has the same duration as the pulse. The history effect is thus built from short pieces of the single-kick relaxation, with J refilling the body between them.

9. Comparison with the general statement

The filter equation holds for any periodic push w(t), not just for two levels. In the settled state r returns to its value after one period, so the average of dr/dt vanishes. Hence

⟨r⟩ = ⟨exp(w/φ)⟩

for every period T_p. For two levels the right-hand side is 1 − d + dκ. The formula for V_low therefore gives V_dc − φ ln⟨r⟩ at any switching rate. Fast switching is needed for one further step: it makes r nearly constant, so that the average stands for the value at each moment.

How fast is fast follows from the closed solution. In the base phase r falls from r_b to r_e, and in the kicked phase it rises back, so ⟨r⟩ lies between r_e and r_b. The solution for the base phase also gives r_e > r_b exp[−(1 − d)θ]. The body voltage in the base phase therefore rises from a value below V_low to a value above it, and the whole rise is less than φ(1 − d)T_p/τ.

For three periods at the same d:

T_p (ms) | pulse (ns) | start of base phase (mV) | V_low (mV) | end of base phase (mV)
1 | 1.00 | 139.5 | 140.0 | 140.4
10 | 10.0 | 135.5 | 140.0 | 144.6
100 | 100 | 104.4 | 140.0 | 188.1

In the first row the rise is 0.910 mV, within its bound of 1.00 mV. In the last row T_p exceeds τ, and a single number no longer describes the base phase, although V_dc − φ ln⟨r⟩ is unchanged.

For several levels with time fractions d_j and pushes ΔV_j, the fast limit reads

V_ref = V_dc − φ ln Σ d_j exp(ΔV_j/φ),

where V_ref is the body voltage in the state with zero push. With a single level of zero push the sum is 1 and no shift remains. Two levels are thus the smallest number that produces the effect.

10. Exercise

At which duty does the kick of section 3 shift the base level by φ ln 2 in the fast limit?

Solution. The condition 1 − d + dκ = 2 gives d = 1/(κ − 1) = 1.00 × 10⁻⁷. This is smaller than the duty used above, so the worked case lies beyond the crossover.